# Why Poole-Frenkel barrier lowering is twice Schottky lowering: a program that tests the result

```python
"""Result under test: the Poole-Frenkel coefficient is twice the Schottky one.

An electron at distance x from a positive centre or a metal plane has energy
    U(x) = -A/x - F*x          (eV, with x in nm and F in V/nm)
A = C/eps for a fixed ion and A = C/(4 eps) for a metal, C = q/(4 pi eps0).
The barrier lowering is 2*sqrt(A*F) = beta*sqrt(F).
The metal's response is found here by solving for its surface charge, without
using an image charge. In that part lengths are scaled and q^2/(4 pi eps) = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import lu_factor, lu_solve
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipkm1


def barrier_top(energy, low, high):
    """Position and height of the maximum of energy(x) between low and high."""
    found = minimize_scalar(lambda x: -energy(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-7})
    return found.x, -found.fun


# ---------- grounded metal disc made of charged rings ----------
edges = np.geomspace(1e-3, 3e3, 901)
ring = np.sqrt(edges[1:] * edges[:-1])
width = np.diff(edges)
radius_sum = ring[:, None] + ring[None, :]
complement = ((ring[:, None] - ring[None, :]) / radius_sum) ** 2
np.fill_diagonal(complement, 1.0)
influence = (2 / np.pi) * ellipkm1(complement) / radius_sum
np.fill_diagonal(influence, (np.log(16 * ring / width) + 1) / (np.pi * ring))
factors = lu_factor(influence)


def surface_charge(height):
    """Ring charges that keep the disc at zero potential below the electron."""
    return lu_solve(factors, 1 / np.sqrt(ring**2 + height**2))


def attraction(charges, height):
    return np.sum(charges * height / (ring**2 + height**2) ** 1.5)


def pair_potential(charges, height):
    return np.sum(charges / np.sqrt(ring**2 + height**2))


force_numbers = []
for height in (1.0, 2.0, 4.0):
    scaled = attraction(surface_charge(height), height) * height**2
    force_numbers.append(scaled)
    assert abs(scaled - 0.25) < 0.0025      # ring discretization error

# Work done against the solved force, compared with half the pair energy
nodes, weights = np.polynomial.legendre.leggauss(10)
log_heights = 0.5 * np.log(8) * (nodes + 1)
work = sum(w * np.exp(s) * attraction(surface_charge(np.exp(s)), np.exp(s))
           for s, w in zip(log_heights, weights)) * 0.5 * np.log(8)
pair_change = (pair_potential(surface_charge(1.0), 1.0)
               - pair_potential(surface_charge(8.0), 8.0))
work_fraction = work / pair_change
assert abs(work_fraction - 0.5) < 0.005
assert abs(work - 0.25 * (1 - 1 / 8)) < 0.003

# Same metal, surface charge free to follow or frozen at an early moment
scaled_field = 0.01
freeze_height = 0.1
frozen = surface_charge(freeze_height)
for height in (1.0, 4.0):
    expected = 1 / (height + freeze_height) ** 2
    assert abs(attraction(frozen, height) / expected - 1) < 0.01
_, top_free = barrier_top(
    lambda x: -0.5 * pair_potential(surface_charge(x), x) - scaled_field * x,
    1.0, 60.0)
_, top_frozen = barrier_top(
    lambda x: -pair_potential(frozen, x) - scaled_field * x, 1.0, 60.0)
frozen_ratio = top_frozen / top_free
assert abs(frozen_ratio - 2) < 0.03         # finite freezing height

# Positive charge that recedes by a chosen fraction of the electron's distance
recession_results = []
for recession in (0.0, 0.5, 1.0):
    def receding_energy(x, fraction=recession):
        pull = quad(lambda s: 1 / (s + fraction * s) ** 2, x, np.inf)[0]
        return -pull - scaled_field * x
    _, top = barrier_top(receding_energy, 1.0, 60.0)
    ratio = -top / np.sqrt(scaled_field)    # in units of the Schottky lowering
    recession_results.append((recession, ratio))
    assert abs(ratio - 2 / (1 + recession)) < 1e-5

# ---------- silicon nitride gate insulator, rough typical parameters ----------
eps_optical, eps_static = 4.0, 7.0
field_mv_cm, temperature = 0.5, 400.0
trap_depth, metal_barrier = 1.2, 1.5        # eV
mass_ratio = 0.4
donor_density, acceptor_density = 1e18, 1e17    # cm^-3
band_density = 1e19                         # cm^-3
phonon_energy = 0.11                        # eV
breakdown_mv_cm = 10.0

field = 0.1 * field_mv_cm                   # V/nm
thermal = const.k * temperature / const.e   # eV
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9    # eV nm
A_trap = coulomb / eps_optical
A_metal = A_trap / 4
mass = mass_ratio * const.m_e
kinetic = const.hbar**2 / (2 * mass) / const.e * 1e18      # eV nm^2

beta_s = np.sqrt(const.e**3 / (4 * np.pi * eps_optical * const.epsilon_0)
                 * 1e8) / const.e           # eV per sqrt(MV/cm)
beta_pf = np.sqrt(const.e**3 / (np.pi * eps_optical * const.epsilon_0)
                  * 1e8) / const.e
x_trap, top_trap = barrier_top(lambda x: -A_trap / x - field * x, 0.2, 30)
x_metal, top_metal = barrier_top(lambda x: -A_metal / x - field * x, 0.2, 30)
lower_trap, lower_metal = -top_trap, -top_metal
assert abs(lower_trap - beta_pf * np.sqrt(field_mv_cm)) < 1e-8
assert abs(lower_metal - beta_s * np.sqrt(field_mv_cm)) < 1e-8
assert abs(x_trap - np.sqrt(A_trap / field)) < 1e-4
assert abs(x_metal - np.sqrt(A_metal / field)) < 1e-4
assert abs(A_trap / x_trap - field * x_trap) < 1e-4
assert lower_trap < trap_depth and lower_metal < metal_barrier
boost_trap = np.exp(lower_trap / thermal)
boost_metal = np.exp(lower_metal / thermal)
wrong_lowering = -barrier_top(
    lambda x: -coulomb / (eps_optical * 2 * x) - field * x, 0.2, 30)[1]
assert abs(lower_trap / wrong_lowering - np.sqrt(2)) < 1e-6


# The trap's barrier top is a saddle: lowest pass over the surrounding rim
def trap_energy(across, along):
    return -A_trap / np.hypot(across, along) - field * along


assert trap_energy(0.1, x_trap) > top_trap
assert trap_energy(0, x_trap + 0.1) < top_trap
assert trap_energy(0, x_trap - 0.1) < top_trap


# ---------- escape in all directions (isotropic ray model) ----------
def ray_average(reduced):
    """Mean Boltzmann gain; backward rays keep the zero-field barrier."""
    return 0.5 + 0.5 * quad(lambda c: np.exp(reduced * np.sqrt(c)), 0, 1)[0]


gamma = lower_trap / thermal
angle_factor = ray_average(gamma) / np.exp(gamma)
closed_form = (1 + (gamma - 1) * np.exp(gamma)) / gamma**2 + 0.5
assert abs(ray_average(gamma) / closed_form - 1) < 1e-7
angle_slope = (np.log(ray_average(gamma + 1e-3))
               - np.log(ray_average(gamma - 1e-3))) / 2e-3
angle_energy = thermal * np.log(angle_factor)

# ---------- tunnelling near the barrier top ----------
angles, angle_weights = np.polynomial.legendre.leggauss(100)
angles, angle_weights = angles * np.pi / 2, angle_weights * np.pi / 2


def wkb_exponent(A, level):
    """Twice the decay integral between the two turning points."""
    level = np.atleast_1d(level)[:, None]
    half = np.sqrt(np.maximum(level**2 - 4 * A * field, 0)) / (2 * field)
    x = -level / (2 * field) + half * np.sin(angles)
    excess = np.maximum(-A / x - field * x - level, 0)
    return 2 * np.sum(angle_weights * half * np.cos(angles)
                      * np.sqrt(excess / kinetic), axis=1)


def top_quantum(A, strength):
    """hbar*omega of the inverted parabola at the barrier top."""
    position = np.sqrt(A / strength)
    return np.sqrt(2 * kinetic * 2 * A / position**3)


def tunnelling_gain(A, depth):
    """Thermally averaged WKB transmission divided by its classical value."""
    top = -2 * np.sqrt(A * field)
    quantum = top_quantum(A, field)
    small = 1e-4
    near_top = wkb_exponent(A, top - small)[0]
    assert abs(near_top / (2 * np.pi * small / quantum) - 1) < 0.01
    levels = np.linspace(-depth, top, 4001)
    exponent = wkb_exponent(A, levels)
    integrand = np.exp((top - levels) / thermal - exponent) / (
        1 + np.exp(-exponent))
    below = np.sum(0.5 * (integrand[1:] + integrand[:-1])
                   * np.diff(levels)) / thermal
    above = quad(lambda s: np.exp(-s)
                 / (1 + np.exp(-2 * np.pi * s * thermal / quantum)), 0, 40)[0]
    return below + above


gain_trap = tunnelling_gain(A_trap, trap_depth)
gain_metal = tunnelling_gain(A_metal, metal_barrier)
assert gain_trap > 1 and gain_metal > 1
crossover_trap, crossover_metal = [
    10 * brentq(lambda f: top_quantum(A, f) - 2 * np.pi * thermal, 1e-3, 10)
    for A in (A_trap, A_metal)]
assert field_mv_cm < min(crossover_trap, crossover_metal)

# ---------- permittivity, transit time, neighbouring empty trap ----------
static_trap = -barrier_top(
    lambda x: -coulomb / (eps_static * x) - field * x, 0.2, 30)[1]
static_metal = -barrier_top(
    lambda x: -coulomb / (4 * eps_static * x) - field * x, 0.2, 30)[1]
assert abs(static_trap / static_metal - 2) < 1e-6
mixed_ratio = static_trap / lower_metal
speed = np.sqrt(const.k * temperature / mass)
transit_trap = x_trap * 1e-9 / speed * 1e15
transit_metal = x_metal * 1e-9 / speed * 1e15
phonon_period = const.h / (phonon_energy * const.e) * 1e15
spacing = donor_density ** (-1 / 3) * 1e7   # nm
_, top_pair = barrier_top(
    lambda x: -A_trap / x - A_trap / (spacing - x) - field * x,
    0.3, spacing - 0.3)
neighbour_shift = -top_pair - A_trap / spacing - lower_trap


# ---------- slope of ln(free density) against sqrt(field) ----------
def log_density(root_field, acceptors):
    emission = np.log(band_density) - (
        trap_depth - beta_pf * root_field) / thermal
    available = donor_density - acceptors

    def balance(log_n):
        n = np.exp(log_n)
        return (log_n + np.log(n + acceptors) - emission
                - np.log(available - n))
    return brentq(balance, -20, np.log(available * (1 - 1e-9)), xtol=1e-11)


def slope_in_schottky_units(acceptors):
    root, step = np.sqrt(field_mv_cm), 1e-3
    change = (log_density(root + step, acceptors)
              - log_density(root - step, acceptors)) / (2 * step)
    return change * thermal / beta_s


slope_compensated = slope_in_schottky_units(acceptor_density)
slope_uncompensated = slope_in_schottky_units(0.0)
assert abs(slope_compensated - 2) < 1e-3
assert abs(slope_uncompensated - 1) < 1e-3

# ---------- printed numbers ----------
print("SOLVED METAL SURFACE (scaled units)")
print("force*x^2/(q^2/4 pi eps) at x=1,2,4:",
      " ".join(f"{value:.4f}" for value in force_numbers))
print(f"work / change of pair energy: {work_fraction:.4f}")
print(f"lowering, frozen / free surface charge: {frozen_ratio:.3f}")
for recession, ratio in recession_results:
    print(f"recession {recession:.1f}: lowering/Schottky = {ratio:.4f}")
print("INPUTS (rough, silicon nitride gate insulator)")
print(f"relative permittivity optical, static: {eps_optical}, {eps_static}")
print(f"field: {field_mv_cm} MV/cm; temperature: {temperature:.0f} K")
print(f"trap depth: {trap_depth} eV; metal barrier: {metal_barrier} eV")
print(f"effective mass: {mass_ratio} m_e; kT: {thermal:.5f} eV")
print(f"donor traps: {donor_density:.0e} cm^-3")
print(f"compensating acceptors: {acceptor_density:.0e} cm^-3")
print(f"band density of states: {band_density:.0e} cm^-3")
print("MAIN RESULTS (optical permittivity)")
print(f"q^2/(4 pi eps): {A_trap:.4f} eV nm; metal A: {A_metal:.4f} eV nm")
print(f"beta Schottky: {beta_s:.4f} eV/(MV/cm)^0.5")
print(f"beta Poole-Frenkel: {beta_pf:.4f} eV/(MV/cm)^0.5")
print(f"barrier top, metal: {x_metal:.3f} nm; trap: {x_trap:.3f} nm")
print(f"lowering, metal: {lower_metal:.4f} eV; trap: {lower_trap:.4f} eV")
print(f"field part, metal: {field * x_metal:.4f} eV; "
      f"trap: {field * x_trap:.4f} eV")
print(f"remaining barrier, metal: {metal_barrier - lower_metal:.3f} eV; "
      f"trap: {trap_depth - lower_trap:.3f} eV")
print(f"Boltzmann gain, metal: {boost_metal:.1f}; trap: {boost_trap:.0f}")
print(f"metal lowering if full pair energy were used: {wrong_lowering:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"all-direction escape in the ray model, rate factor: {angle_factor:.3f}")
print(f"  as an energy: {angle_energy * 1e3:.1f} meV; "
      f"local slope factor: {angle_slope:.3f}")
print(f"WKB tunnelling rate factor, metal: {gain_metal:.2f}; trap: {gain_trap:.2f}")
print(f"  as extra lowering, metal: {thermal * np.log(gain_metal) * 1e3:.1f} "
      f"meV; trap: {thermal * np.log(gain_trap) * 1e3:.1f} meV")
print(f"field where the parabolic-top gain diverges, metal: {crossover_metal:.2f} MV/cm; "
      f"trap: {crossover_trap:.2f} MV/cm")
print(f"static-permittivity lowering, metal: {static_metal:.4f} eV; "
      f"trap: {static_trap:.4f} eV")
print(f"ratio if trap static but metal optical: {mixed_ratio:.3f}")
print(f"transit to top at thermal speed, metal: {transit_metal:.1f} fs; "
      f"trap: {transit_trap:.1f} fs")
print(f"lattice period for {phonon_energy} eV phonon: {phonon_period:.1f} fs")
print(f"trap spacing on a cubic grid: {spacing:.1f} nm; empty neighbour adds "
      f"{neighbour_shift * 1e3:.1f} meV of lowering")
print(f"field / rough breakdown field ({breakdown_mv_cm:.0f} MV/cm): "
      f"{field_mv_cm / breakdown_mv_cm:.3f}")
print("SLOPE OF ln n AGAINST sqrt(F) IN A NEUTRAL FILM, in units of beta_Schottky/kT")
print(f"compensated: {slope_compensated:.4f}; "
      f"uncompensated: {slope_uncompensated:.4f}")
print("done: every assertion held")
```

Printed output:

```
SOLVED METAL SURFACE (scaled units)
force*x^2/(q^2/4 pi eps) at x=1,2,4: 0.2501 0.2501 0.2501
work / change of pair energy: 0.5000
lowering, frozen / free surface charge: 1.990
recession 0.0: lowering/Schottky = 2.0000
recession 0.5: lowering/Schottky = 1.3333
recession 1.0: lowering/Schottky = 1.0000
INPUTS (rough, silicon nitride gate insulator)
relative permittivity optical, static: 4.0, 7.0
field: 0.5 MV/cm; temperature: 400 K
trap depth: 1.2 eV; metal barrier: 1.5 eV
effective mass: 0.4 m_e; kT: 0.03447 eV
donor traps: 1e+18 cm^-3
compensating acceptors: 1e+17 cm^-3
band density of states: 1e+19 cm^-3
MAIN RESULTS (optical permittivity)
q^2/(4 pi eps): 0.3600 eV nm; metal A: 0.0900 eV nm
beta Schottky: 0.1897 eV/(MV/cm)^0.5
beta Poole-Frenkel: 0.3795 eV/(MV/cm)^0.5
barrier top, metal: 1.342 nm; trap: 2.683 nm
lowering, metal: 0.1342 eV; trap: 0.2683 eV
field part, metal: 0.0671 eV; trap: 0.1342 eV
remaining barrier, metal: 1.366 eV; trap: 0.932 eV
Boltzmann gain, metal: 49.0; trap: 2403
metal lowering if full pair energy were used: 0.1897 eV
NEGLECTED EFFECTS
all-direction escape in the ray model, rate factor: 0.112
  as an energy: -75.4 meV; local slope factor: 0.889
WKB tunnelling rate factor, metal: 1.57; trap: 1.28
  as extra lowering, metal: 15.6 meV; trap: 8.4 meV
field where the parabolic-top gain diverges, metal: 1.11 MV/cm; trap: 1.76 MV/cm
static-permittivity lowering, metal: 0.1014 eV; trap: 0.2028 eV
ratio if trap static but metal optical: 1.512
transit to top at thermal speed, metal: 10.9 fs; trap: 21.8 fs
lattice period for 0.11 eV phonon: 37.6 fs
trap spacing on a cubic grid: 10.0 nm; empty neighbour adds 12.7 meV of lowering
field / rough breakdown field (10 MV/cm): 0.050
SLOPE OF ln n AGAINST sqrt(F) IN A NEUTRAL FILM, in units of beta_Schottky/kT
compensated: 2.0000; uncompensated: 1.0000
done: every assertion held
```
